# Constant interface dopant concentration during parabolic oxidation of silicon, part 2

Uniformly doped silicon, concentration \(C_b\), is oxidized from a bare surface at \(x=0\). At time \(t\) the oxide thickness is \(X\), and silicon remains at \(x>s(t)\), where \(s=bX\) and \(b=n_{\rm ox}/n_{\rm Si}\) is the ratio of oxide formula-unit density to silicon atom density. Lengths are in µm, times in h and concentrations in cm⁻³. Subscripts \(x,t\) denote partial derivatives; \(s'\) and \(X'\) are time derivatives.

The dopant concentration \(C(x,t)\) obeys \(C_t=D\,C_{xx}\), with diffusivity \(D\) and interface value \(C_s\). The segregation coefficient \(m\) is the silicon-side concentration divided by the oxide-side one, and \(k=1/(mb)\). For dopant immobile in the oxide,

\[
D\,C_x(s,t)=(k-1)C_s s'.
\tag{6}
\]

For parabolic growth \(X=\sqrt{Bt}\), the profile depends only on \(x/\sqrt t\), and \(C_s\) is constant:

\[
\boxed{\frac{C_s}{C_b}=\frac{1}{1+\left(\dfrac{1}{mb}-1\right)G(\lambda)}}
\tag{1}
\]

\[
G(\lambda)=\sqrt{\pi}\,\lambda\,e^{\lambda^2}\operatorname{erfc}\lambda,
\qquad
\lambda=\frac b2\sqrt{\frac BD}.
\tag{2}
\]

\[
C(x,t)=C_b+(C_s-C_b)
\frac{\operatorname{erfc}[x/(2\sqrt{Dt})]}{\operatorname{erfc}\lambda},
\quad x\ge s.
\tag{9}
\]

Per unit area, the oxide contains \(ksC_s\), the consumed silicon originally held \(sC_b\), and the remaining silicon has the deficit

\[
\begin{aligned}
Q&=(C_b-C_s)\,2\sqrt{Dt}\left(\frac{\lambda}{G}-\lambda\right)\\
&=(C_b-C_s)s\left(\frac1G-1\right).
\end{aligned}
\tag{12}
\]

If the dopant diffuses in the oxide with constant diffusivity \(D_{\rm ox}\), (1) still holds when the outer surface is sealed. If that surface absorbs all dopant, \(k\) in (1) is replaced by

\[
k_{\rm abs}=k\left[1+
\frac{e^{-\mu^2}}{\sqrt\pi\,\mu\operatorname{erf}\mu}\right].
\tag{14}
\]

Here \(\mu=\frac12\sqrt{B/D_{\rm ox}}\).

### Linear-parabolic growth

Interface reaction adds a linear term to the oxidation law:

\[
X^2+AX=Bt,\qquad X'=\frac{B}{A+2X}.
\tag{15}
\]

The length \(A\) breaks the scaling used in Part 1. The silicon starts at \(C_s=C_b\), and the interface value then drifts towards the parabolic result. Completing the square shows how this happens:

\[
\left(X+\frac A2\right)^2=B\left(t+\frac{A^2}{4B}\right).
\]

Introduce the shifted variables

\[
\tilde x=x+\frac{bA}{2},\qquad
\tilde t=t+\frac{A^2}{4B}.
\]

The interface is then at \(\tilde x=b\sqrt{B\tilde t}\), and the diffusion equation and condition (6) are unchanged. The linear-parabolic problem is thus a parabolic problem that starts with uniform silicon at the nonzero time \(\tilde t_0=A^2/(4B)\). The drift is the decay of this initial mismatch.

A decay rate can be obtained. Let \(g\) be the difference between the actual profile and (9) in the shifted variables, expressed through \(\eta=\tilde x/(2\sqrt{D\tilde t})\) and \(\tau=\ln\tilde t\). The diffusion equation and interface condition become

\[
4g_\tau=g_{\eta\eta}+2\eta g_\eta,
\qquad g_\eta(\lambda)=2\lambda(k-1)g(\lambda).
\]

Define \(N=\int_\lambda^\infty e^{\eta^2}g^2\,d\eta\). It is finite at the start, where \(g\) is proportional to \(\operatorname{erfc}\eta\). Because the right side of the equation for \(g\) is \(e^{-\eta^2}(e^{\eta^2}g_\eta)_\eta\), integration by parts gives

\[
\begin{aligned}
\frac{dN}{d\tau}&=-\frac12 R,\\
R&=\int_\lambda^\infty e^{\eta^2}g_\eta^2\,d\eta
+2\lambda(k-1)e^{\lambda^2}g(\lambda)^2.
\end{aligned}
\]

To bound \(R\), write \(g=\varphi h\) with \(\varphi=\eta e^{-\eta^2}\). Direct differentiation confirms that \((e^{\eta^2}\varphi')'=-4e^{\eta^2}\varphi\). Expanding \(g_\eta=\varphi'h+\varphi h_\eta\) and integrating the cross term by parts then yields

\[
\begin{aligned}
R={}&4N+\int_\lambda^\infty e^{\eta^2}\varphi^2h_\eta^2\,d\eta\\
&+e^{\lambda^2}g(\lambda)^2
\left(2\lambda k-\frac1\lambda\right).
\end{aligned}
\]

The last bracket uses \(\varphi'(\lambda)/\varphi(\lambda)=1/\lambda-2\lambda\). If \(k\ge1/(2\lambda^2)\), every added term is non-negative and \(R\ge4N\). Hence \(dN/d\tau\le-2N\), and

\[
\sqrt N\ \text{falls at least as fast as}\ \frac1{\tilde t}
\propto\frac{1}{(X+A/2)^2}.
\tag{16}
\]

This bound concerns the weighted size of the whole profile difference. It is not a pointwise bound on \(C_s\), for which numerical values are given below.

### Worked example: boron and phosphorus near 1100 °C

The inputs are rough typical values for lightly doped silicon at 1373 K. The doping is \(C_b=1.0\times10^{16}\ {\rm cm^{-3}}\). The atomic densities give

\[
b=\frac{2.205\times10^{22}}{4.997\times10^{22}}=0.441.
\]

For wet oxidation take \(B=0.50\ \mu{\rm m}^2/{\rm h}\), and for boron \(D=0.054\ \mu{\rm m}^2/{\rm h}\) and \(m=0.3\). Then

\[
\lambda=\frac{0.4413}{2}\sqrt{\frac{0.50}{0.054}}=0.671,
\qquad G=0.6395.
\]

Since \(mb=0.1324\), \(k=7.55\), and

\[
\frac{C_s}{C_b}=\frac1{1+6.55\times0.6395}=0.193.
\]

The interface concentration is about \(1.9\times10^{15}\ {\rm cm^{-3}}\), a depletion by a factor of about five.

Dry oxidation at the same temperature, with \(D\), \(m\) and \(b\) held fixed, is represented by \(B=0.027\ \mu{\rm m}^2/{\rm h}\). This gives \(\lambda=0.156\), \(G=0.234\) and \(C_s/C_b=0.39\). The slower interface leaves diffusion more time to resupply boron. In this comparison the change comes from \(B\) alone. In a real furnace \(m\) also depends on the ambient: reported values for boron in dry oxygen near this temperature reach about 0.8, and with \(m=0.8\) equation (1) gives about 0.7 instead of 0.39. This is the parabolic value, and dry oxides are often too thin to reach it. With a rough linear term \(A=0.09\ \mu{\rm m}\) in the growth law (15), the dry boron ratio for \(m=0.3\) is about 0.44 at an oxide thickness of 0.05 µm and 0.42 at 0.10 µm. Law (15) omits the rapid initial growth of real dry oxides; if a first layer of 0.023 µm is treated as formed at once, these values become about 0.52 and 0.44.

For phosphorus take \(m=10\) and, as a rough choice, the same \(D\) as for boron. In the wet case \(mb=4.41\), so \(k=0.227\) and

\[
\frac{C_s}{C_b}=\frac1{1-0.773\times0.6395}=1.98.
\]

The rejected phosphorus roughly doubles the interface concentration.

The dopant budget for wet-oxidized boron shows what stays constant and what grows:

| Quantity | 1 h | 4 h |
|---|---:|---:|
| Oxide thickness (µm) | 0.707 | 1.414 |
| Consumed silicon (µm) | 0.312 | 0.624 |
| Dose in oxide (10¹¹ cm⁻²) | 4.54 | 9.08 |
| From consumed silicon (10¹¹ cm⁻²) | 3.12 | 6.24 |
| From remaining silicon (10¹¹ cm⁻²) | 1.42 | 2.84 |

At 1 h, for example, (12) gives the deficit as \(0.807\times0.312\times(1/0.6395-1)=0.142\) in units of \(C_b\,\mu{\rm m}\), or \(1.42\times10^{11}\ {\rm cm^{-2}}\). All doses double when the time is quadrupled, while \(C_s\) stays fixed. The table assumes purely parabolic growth. With a linear term \(A=0.11\ \mu{\rm m}\) in (15), the oxide at 1 h would be 0.654 µm thick instead of 0.707 µm, and its dose would be about 5% lower.

A finite-volume solution in real time, which does not assume the similarity form, was started from uniform silicon under a very thin oxide. At 10 h it gives 0.1927 for wet boron, 0.3948 for dry boron and 1.9786 for wet phosphorus, in agreement with (1) to the digits shown. Between 0.01 h and 10 h the largest relative spread among the three is \(1.1\times10^{-5}\). Doubling both the fractional growth of successive silicon cells and the logarithmic time step shifts the wet boron ratio by \(-1.1\times10^{-5}\). These figures measure numerical error within the model, not the accuracy of its material parameters.

### Size of the neglected effects

With \(A=0.11\ \mu{\rm m}\), the numerical solution for wet boron gives \(C_s/C_b=0.229\) at an oxide thickness of 0.02 µm, which is 18.7% above the parabolic value. At 0.10 µm the excess is 1.7%, and at 0.50 µm it is 0.0% to the printed precision. For wet boron the approach is nearly complete when \(X\) is comparable with \(A\); it does not require \(X\gg A\). This agrees with the rapid decay in (16), whose condition is met because \(k=7.55\) exceeds \(1/(2\lambda^2)=1.11\). The dry boron and wet phosphorus cases do not meet that condition, so (16) should not be carried over to them. The approach can then be slower: with the same \(A\), wet phosphorus is still about 9% below its parabolic value at 0.10 µm and about 2% below it at 0.50 µm.

A rough boron diffusivity in oxide is \(3.6\times10^{-5}\ \mu{\rm m}^2/{\rm h}\). It gives \(\mu=58.9\), and the relative correction in (14) is below \(10^{-1000}\), which is zero for any practical purpose. An absorbing surface would lower \(C_s\) by 1% only if \(D_{\rm ox}\) reached \(0.037\ \mu{\rm m}^2/{\rm h}\), about a thousand times the rough value. For a deliberately large trial value \(D_{\rm ox}=B\), the two-phase numerical solution gives 0.1927 with a sealed surface and 0.0749 with an absorbing one. Formula (14) gives 0.0749 for the latter. Even a diffusivity this large leaves \(C_s\) unchanged if the outer surface is sealed.

The internal electric field is negligible at this doping. For ionized acceptors and local charge neutrality, the hole density is \(p=C/2+\sqrt{C^2/4+n_i^2}\), where \(n_i\) is the intrinsic carrier density. With holes in equilibrium, the field adds \(-DC\,\partial_x\ln p\) to the acceptor flux. Since \(d\ln p/dC=1/\sqrt{C^2+4n_i^2}\), the diffusivity is multiplied by

\[
1+\frac{C}{\sqrt{C^2+4n_i^2}}.
\]

A rough hot band gap of 0.7 eV and a density-of-states mass of \(1.1m_e\) for both bands give \(n_i=1.5\times10^{19}\ {\rm cm^{-3}}\). The relative enhancement at \(C=C_b\) is \(3.4\times10^{-4}\).

### Comparison with real oxidation

The chosen temperature, growth constants and light doping lie in the regime of thermal oxidation of silicon wafers. The assumption of a constant \(D\) is open to doubt. Oxidation injects silicon interstitials, which enhance boron and phosphorus diffusion by an amount that depends on the oxidation rate and hence on time. A trial doubling of \(D\), with all other inputs fixed, raises the wet boron ratio from 0.193 to 0.224, or by 16%. This sizes the effect of a constant enhancement; a time-dependent one also removes the strict constancy of \(C_s\). The segregation coefficient is a further source of uncertainty, because it depends on the process conditions. A temperature ramp changes \(B\), \(D\) and \(m\) together, and (1) cannot then be applied with a single set of constants.

The sensitivity to \(m\) follows by differentiating the logarithm of (1) at fixed \(b\), \(B\) and \(D\):

\[
\frac{\partial\ln C_s}{\partial\ln m}
=kG\frac{C_s}{C_b}.
\]

For wet boron this is \(7.55\times0.6395\times0.193=0.93\). A small relative error in \(m\) therefore passes almost undiminished into \(C_s\). The corresponding sensitivity to \(D\) is found from

\[
\lambda\frac{dG}{d\lambda}=(1+2\lambda^2)G-2\lambda^2
\]

and \(\lambda\propto D^{-1/2}\):

\[
\frac{\partial\ln C_s}{\partial\ln D}
=\frac{k-1}{2}\frac{C_s}{C_b}
\left[(1+2\lambda^2)G-2\lambda^2\right].
\]

Its value here is 0.20. At this operating point, a reliable segregation coefficient is worth more than an equally precise diffusivity.

### Implementation

Evaluate \(G\) with the scaled complementary error function \(\operatorname{erfcx}\lambda=e^{\lambda^2}\operatorname{erfc}\lambda\), so that \(G=\sqrt\pi\,\lambda\operatorname{erfcx}\lambda\). This avoids multiplying a very large exponential by a very small error function when \(\lambda\) is large.

For a process with changing conditions, solve the diffusion problem directly. In the coordinate \(z=x-s(t)\), the interface stays at \(z=0\) and

\[
C_t=-J_z,\qquad J=-D\,C_z-s'C.
\]

For immobile dopant in the oxide, (6) gives the boundary flux

\[
J(0,t)=-(k-1)C_ss'-C_ss'=-kC_ss'.
\tag{17}
\]

The negative sign means transfer from silicon to oxide. Omitting the advective term \(-s'C\) would count the consumed silicon incorrectly.

If the first cell centre lies a distance \(h\) from the interface and has concentration \(C_1\), a one-sided gradient turns (6) into

\[
D\frac{C_1-C_s}{h}=(k-1)C_ss',
\]

and therefore

\[
C_s=\frac{(D/h)C_1}{D/h+(k-1)s'}.
\tag{18}
\]

For pile-up, where \(k<1\), the mesh must satisfy \(D/h>(1-k)s'\) to keep this value positive. The condition is most severe at early times, when parabolic growth is fastest. Equation (1) provides a check on such a solver at constant conditions with parabolic growth, and (12) checks its dopant budget. The numerical output after the text gives the main values for the worked cases.

## Numbers as computed

```
Temperature: 1373 K; doping Cb: 1.0e+16 cm^-3
Silicon atom density: 4.997e+22 cm^-3
Oxide formula-unit density: 2.205e+22 cm^-3
Volume ratio b: 0.4413
Wet parabolic constant B: 0.500 um^2/h; A: 0.11 um
Dry parabolic constant B: 0.027 um^2/h
Dopant diffusivity D (B and P): 0.054 um^2/h
Segregation m: boron 0.3, phosphorus 10.0
boron wet: lambda 0.6714, G 0.6395, m*b 0.1324
  Cs/Cb formula 0.1927, simulated at 10 h 0.1927
  Cs 1.927e+15 cm^-3; relative spread 0.01-10 h 3.2e-10
boron dry: lambda 0.1560, G 0.2339, m*b 0.1324
  Cs/Cb formula 0.3948, simulated at 10 h 0.3948
  Cs 3.948e+15 cm^-3; relative spread 0.01-10 h 2.9e-07
phosphorus wet: lambda 0.6714, G 0.6395, m*b 4.4132
  Cs/Cb formula 1.9786, simulated at 10 h 1.9786
  Cs 1.979e+16 cm^-3; relative spread 0.01-10 h 1.1e-05
Shift of boron wet Cs/Cb on coarsening: -1.1e-05
G at lambda 0.05 and 8: 0.0838, 0.9924
Boron wet 1 h: oxide 0.707 um, consumed Si 0.312 um, 2sqrt(Dt) 0.465 um
  dose in oxide 4.541e+11 cm^-2
  from consumed Si 3.121e+11, from remaining Si 1.420e+11 cm^-2
Boron wet 4 h: oxide 1.414 um, consumed Si 0.624 um, 2sqrt(Dt) 0.930 um
  dose in oxide 9.082e+11 cm^-2
  from consumed Si 6.241e+11, from remaining Si 2.841e+11 cm^-2
Trial D_ox = B, sealed surface: simulated Cs/Cb 0.1927
Trial D_ox = B, absorbing surface: formula 0.0749, simulated 0.0749
Rough boron D_ox: 3.6e-05 um^2/h, mu 58.9, log10(correction) -1510
D_ox that lowers Cs by 1 percent: 0.037 um^2/h
Boron wet with linear growth term:
  oxide 0.02 um: Cs/Cb 0.2287, change +18.7 percent
  oxide 0.10 um: Cs/Cb 0.1959, change +1.7 percent
  oxide 0.50 um: Cs/Cb 0.1927, change +0.0 percent
  oxide 1.00 um: Cs/Cb 0.1927, change +0.0 percent
  oxide 2.18 um (10 h): Cs/Cb 0.1927
Boron wet Cs/Cb with D doubled: 0.2238, change +16 percent
Rough hot gap 0.7 eV, density-of-states mass 1.1 m_e
Intrinsic carrier density: 1.5e+19 cm^-3
Relative field enhancement of D: 3.4e-04
```
